# Emissivity of an Isothermal Semitransparent Wafer with Incoherent Internal Reflections: verification in Python

```python
"""Emissivity of an isothermal semitransparent wafer with incoherent bounces.

Result under test: eps = (1-R)(1-t)/(1-R t)
  R   power reflectance of one surface (one polarization, one direction)
  t   one-pass internal transmittance exp(-x), x = alpha*d/cos(internal angle)
  eps spectral directional emissivity of either face
The formula is compared with explicit sums over emitting slices and bounces,
and with a Maxwell thin-film calculation averaged over one fringe.
Lengths are in cm inside the program unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def emissivity(R, t):
    return (1 - R) * (1 - t) / (1 - R * t)


def slice_emission(R_front, R_back, x, source=None, slices=4000):
    """Front emission in units of B, from slices followed bounce by bounce."""
    s = (np.arange(slices) + 0.5) / slices          # depth / thickness
    strength = np.full(slices, x / slices)
    if source is not None:
        strength = strength * source(s)
    to_front = np.sum(strength * np.exp(-x * s))
    to_back = np.sum(strength * np.exp(-x * (1 - s)))
    one_pass = np.exp(-x)
    escaped = 0.0
    for _ in range(200):
        escaped += (1 - R_front) * to_front
        to_front, to_back = (R_back * to_back * one_pass,
                             R_front * to_front * one_pass)
    return escaped


def trace_external_ray(R, t):
    """Reflected and transmitted power of an incident ray, bounce by bounce."""
    reflected, transmitted, inside = R, 0.0, 1 - R
    for _ in range(200):
        inside *= t
        transmitted += (1 - R) * inside
        inside *= R * t
        reflected += (1 - R) * inside
        inside *= R
    return reflected, transmitted


def fresnel(n, sin_out):
    """Single-surface power reflectances (s, p) for real index n."""
    c_out = np.sqrt(1 - sin_out**2)
    c_in = np.sqrt(1 - (sin_out / n)**2)
    r_s = (c_out - n * c_in) / (c_out + n * c_in)
    r_p = (n * c_out - c_in) / (n * c_out + c_in)
    return r_s**2, r_p**2


def wave_absorptance(n, alpha, d, lam, sin_out=0.0, pol="s"):
    """1-|r|^2-|t|^2 of a coherent slab from its characteristic matrix."""
    index = n + 1j * alpha * lam / (4 * np.pi)
    c_out = np.sqrt(1 - sin_out**2)
    c_in = np.sqrt(1 - (sin_out / index)**2)
    if pol == "s":
        y_out, y_in = c_out, index * c_in
    else:
        y_out, y_in = 1 / c_out, index / c_in
    phase = 2 * np.pi * index * d * c_in / lam
    e_field = np.cos(phase) - 1j * np.sin(phase) * y_out / y_in
    h_field = y_out * np.cos(phase) - 1j * y_in * np.sin(phase)
    total = y_out * e_field + h_field
    r_amp = (y_out * e_field - h_field) / total
    t_amp = 2 * y_out / total
    return 1 - abs(r_amp)**2 - abs(t_amp)**2


def planck(T, lam_m):
    a = const.h * const.c / (lam_m * const.k)
    return 2 * const.h * const.c**2 / lam_m**5 / np.expm1(a / T)


# ---------------- example inputs (rough typical values for silicon)
T = 800.0            # K
lam_um = 2.5
d_um = 775.0
n = 3.5
alpha = 10.0         # 1/cm
T_susceptor = 850.0  # K
T_wall = 350.0       # K
band_nm = 50.0
conductivity = 40.0  # W/(m K), rough, hot silicon
alpha_rate = 0.015   # 1/K, rough relative rise of alpha with temperature
lam, d, lam_m = lam_um * 1e-4, d_um * 1e-4, lam_um * 1e-6

R = fresnel(n, 0.0)[0]
x = alpha * d
t = np.exp(-x)
eps = emissivity(R, t)
tau = (1 - R)**2 * t / (1 - R**2 * t**2)
rho = R + R * (1 - R)**2 * t**2 / (1 - R**2 * t**2)

# ---------------- tests: slices and bounces against closed forms
for R_try, x_try in [(R, x), (0.05, 2.0), (0.7, 0.2), (0.5, 5.0)]:
    t_try = np.exp(-x_try)
    direct = slice_emission(R_try, R_try, x_try)
    assert abs(direct - emissivity(R_try, t_try)) < 1e-6
    refl, trans = trace_external_ray(R_try, t_try)
    assert abs(1 - refl - trans - emissivity(R_try, t_try)) < 1e-10
for Rf, Rb, x_try in [(0.3, 0.8, 0.6), (0.6, 0.1, 1.5)]:
    q = np.exp(-x_try)
    general = (1 - Rf) * (1 - q) * (1 + Rb * q) / (1 - Rf * Rb * q * q)
    assert abs(slice_emission(Rf, Rb, x_try) - general) < 1e-6
refl, trans = trace_external_ray(R, t)
assert abs(refl - rho) < 1e-10 and abs(trans - tau) < 1e-10
assert abs(R * (1 + t * tau) - refl) < 1e-10
slice_shift = slice_emission(R, R, x, slices=4000) - slice_emission(
    R, R, x, slices=2000)

# thin-wafer expansion (remainder is of order x cubed) and derivative
x_thin = 0.01
thin_direct = slice_emission(R, R, x_thin)
thin_series = x_thin * (1 - x_thin * (1 + R) / (2 * (1 - R)))
assert abs(thin_direct - thin_series) < 5e-6
slope = t * (1 - R)**2 / (1 - R * t)**2
h = 1e-3
slope_direct = (slice_emission(R, R, x + h)
                - slice_emission(R, R, x - h)) / (2 * h)
assert abs(slope - slope_direct) < 1e-5
assert abs(slice_emission(R, R, 20.0) - (1 - R)) < 1e-4

# etendue relation from Snell's law by finite differences
theta, step = 0.7, 1e-5
inner = np.arcsin(np.sin(theta) / n)
d_inner = (np.arcsin(np.sin(theta + step) / n)
           - np.arcsin(np.sin(theta - step) / n)) / (2 * step)
assert abs(n**2 * np.sin(inner) * np.cos(inner) * d_inner
           - np.sin(theta) * np.cos(theta)) < 1e-7


# ---------------- tests: Maxwell result averaged over one fringe
def fringe_scan(sin_out, pol, points=400):
    c_in = np.sqrt(1 - (sin_out / n)**2)
    period = lam / (2 * n * c_in)
    offsets = ((np.arange(points) + 0.5) / points - 0.5) * period
    return wave_absorptance(n, alpha, d + offsets, lam, sin_out, pol)


scan = fringe_scan(0.0, "s")
# absorption changes slightly during the thickness scan, hence 1e-4
assert abs(scan.mean() - eps) < 1e-4
sin60 = np.sin(np.pi / 3)
t60 = np.exp(-x / np.sqrt(1 - (sin60 / n)**2))
R60 = fresnel(n, sin60)
eps60 = [emissivity(Rp, t60) for Rp in R60]
for value, pol in zip(eps60, "sp"):
    assert abs(fringe_scan(sin60, pol).mean() - value) < 1e-4
eps60_wrong = emissivity(np.mean(R60), t60)

# finite filter: worst residual over wafer thicknesses within one fringe
lams = lam + np.linspace(-0.5, 0.5, 12001) * band_nm * 1e-7
residuals = []
for fraction in np.arange(12) / 12:
    d_now = d + fraction * lam / (2 * n)
    coherent = wave_absorptance(n, alpha, d_now, lams).mean()
    residuals.append(abs(coherent - emissivity(R, np.exp(-alpha * d_now))))
band_residual = max(residuals)
assert band_residual < 0.05 * (scan.max() - scan.min())

# ---------------- pyrometer readings
a = const.h * const.c / (lam_m * const.k)


def reading(signal, setting):
    """signal is in units of the blackbody radiance at T."""
    return a / np.log1p(setting / signal * np.expm1(a / T))


opaque = 1 - R
T_read = reading(eps, opaque)
root = brentq(lambda z: opaque * planck(z, lam_m) / planck(T, lam_m) - eps,
              300, 1500)
assert abs(root - T_read) < 1e-5
leak = tau * planck(T_susceptor, lam_m) / planck(T, lam_m)
wall = rho * planck(T_wall, lam_m) / planck(T, lam_m)

# temperature gradient through the wafer, hotter at the back
flux = const.sigma * T**4
delta_T = flux * d_um * 1e-6 / conductivity
graded = slice_emission(
    R, R, x, lambda s: planck(T + delta_T * s, lam_m) / planck(T, lam_m))
graded_shift = reading(graded, eps) - T
alpha_shift = slope * x * alpha_rate * delta_T

# complex index in the single-surface reflectance
kappa = alpha * lam / (4 * np.pi)
R_complex = abs((n + 1j * kappa - 1) / (n + 1j * kappa + 1))**2

# ---------------- rough back: perfectly randomizing back, smooth front


def internal_R(mu):
    sin_out = n * np.sqrt(1 - mu**2)
    s_pol, p_pol = fresnel(n, np.minimum(sin_out, 1.0))
    return np.where(sin_out < 1, 0.5 * (s_pol + p_pol), 1.0)


mu = (np.arange(200000) + 0.5) / 200000
R_mu, t_mu = internal_R(mu), np.exp(-x / mu)
T_b = np.mean(2 * mu * (1 - R_mu))
G = np.mean(2 * mu * R_mu * t_mu**2)
E = np.mean(2 * mu * (1 - R_mu) * t_mu)
eps_rough = (1 - R) * ((1 - t) + t * (1 - T_b) * (1 - G - E)
                       / (1 - (1 - T_b) * G))
rng = np.random.default_rng(1)
weight, direction, absorbed = np.full(100000, 1 - R), np.ones(100000), 0.0
for _ in range(30):
    survive = np.exp(-x / direction)
    absorbed += np.mean(weight * (1 - survive))
    weight = weight * survive * (1 - T_b)
    direction = np.sqrt(1 - rng.random(100000))
    survive = np.exp(-x / direction)
    absorbed += np.mean(weight * (1 - survive))
    weight = weight * survive * internal_R(direction)
assert abs(absorbed - eps_rough) < 0.003   # random sampling error

# ---------------- printed numbers
print(f"wafer temperature: {T:.0f} K")
print(f"wavelength: {lam_um:.2f} um; thickness: {d_um:.0f} um")
print(f"index n: {n:.2f}; alpha: {alpha:.1f} 1/cm")
print(f"R: {R:.4f}; x = alpha d: {x:.4f}; t: {t:.4f}")
print(f"product R t: {R*t:.4f}")
print(f"emissivity, formula: {eps:.4f}")
print(f"emissivity, slices and bounces: {slice_emission(R, R, x):.4f}")
print(f"shift on doubling slices to 4000: {slice_shift:.1e}")
print(f"emissivity, Maxwell fringe average: {scan.mean():.4f}")
print(f"wafer reflectance rho: {rho:.4f}; transmittance tau: {tau:.4f}")
print(f"opaque emissivity 1-R: {opaque:.4f}")
print(f"slope d eps/dx: {slope:.4f}")
print(f"thin test x: {x_thin:.3f}; slice sum: {thin_direct:.6f}; "
      f"series: {thin_series:.6f}")
print(f"a = hc/(lambda k): {a:.1f} K")
print(f"reading with opaque setting: {T_read:.1f} K; "
      f"error: {T_read-T:.1f} K")
for al in (1.0, 3.0, 10.0, 30.0, 100.0):
    e = emissivity(R, np.exp(-al * d))
    print(f"alpha {al:.0f} 1/cm: emissivity {e:.4f}, "
          f"reading with opaque setting {reading(e, opaque):.1f} K")
print(f"black susceptor temperature: {T_susceptor:.0f} K")
print(f"susceptor light through wafer, units of B(T): {leak:.4f}")
print(f"total signal with susceptor, units of B(T): {eps+leak:.4f}")
print(f"reading with susceptor, opaque setting: "
      f"{reading(eps+leak, opaque):.1f} K")
print(f"reading with susceptor, setting eps: "
      f"{reading(eps+leak, eps):.1f} K")
print("NEGLECTED EFFECTS")
print(f"fringe period: {lam_um**2/(2*n*d_um)*1000:.3f} nm")
print(f"single-wavelength emissivity range: "
      f"{scan.min():.4f} to {scan.max():.4f}")
print(f"readings over that range, setting eps: "
      f"{reading(scan.min(), eps):.1f} to {reading(scan.max(), eps):.1f} K")
print(f"filter width: {band_nm:.0f} nm; worst emissivity residual: "
      f"{band_residual:.5f}")
print(f"heat flux sigma T^4: {flux/1000:.2f} kW/m2; "
      f"conductivity: {conductivity:.0f} W/(m K)")
print(f"front-to-back temperature difference: {delta_T:.3f} K")
print(f"reading shift from graded source: {graded_shift:.3f} K")
print(f"rough alpha rise: {100*alpha_rate:.1f} %/K; emissivity shift "
      f"from gradient, upper size: {alpha_shift:.5f}")
for factor in (0.8, 1.2):
    e = emissivity(R, np.exp(-factor * x))
    print(f"true alpha {factor:.1f} times assumed: emissivity {e:.4f}, "
          f"reading error {reading(e, eps)-T:.1f} K")
sin30 = 0.5
t30 = np.exp(-x / np.sqrt(1 - (sin30 / n)**2))
eps30 = np.mean([emissivity(Rp, t30) for Rp in fresnel(n, sin30)])
print(f"unpolarized emissivity at 30 deg: {eps30:.4f}")
print(f"at 60 deg: s {eps60[0]:.4f}, p {eps60[1]:.4f}, "
      f"mean {np.mean(eps60):.4f}")
print(f"at 60 deg if R is averaged first (wrong): {eps60_wrong:.4f}")
print(f"extinction index kappa: {kappa:.2e}; "
      f"change of R: {R_complex-R:.1e}")
print(f"wall temperature: {T_wall:.0f} K; reflected wall light / "
      f"wafer emission: {wall/eps:.1e}")
print(f"rough back: T_b {T_b:.4f}, G {G:.4f}, E {E:.4f}")
print(f"rough-back emissivity: {eps_rough:.4f}; ray tracing: {absorbed:.4f}")
print(f"reading for rough back, setting eps: "
      f"{reading(eps_rough, eps):.1f} K")
print("success")
```

Output:

```
wafer temperature: 800 K
wavelength: 2.50 um; thickness: 775 um
index n: 3.50; alpha: 10.0 1/cm
R: 0.3086; x = alpha d: 0.7750; t: 0.4607
product R t: 0.1422
emissivity, formula: 0.4347
emissivity, slices and bounces: 0.4347
shift on doubling slices to 4000: 2.0e-09
emissivity, Maxwell fringe average: 0.4347
wafer reflectance rho: 0.3406; transmittance tau: 0.2247
opaque emissivity 1-R: 0.6914
slope d eps/dx: 0.2993
thin test x: 0.010; slice sum: 0.009906; series: 0.009905
a = hc/(lambda k): 5755.1 K
reading with opaque setting: 751.5 K; error: -48.5 K
alpha 1 1/cm: emissivity 0.0722, reading with opaque setting 608.8 K
alpha 3 1/cm: emissivity 0.1899, reading with opaque setting 678.2 K
alpha 10 1/cm: emissivity 0.4347, reading with opaque setting 751.5 K
alpha 30 1/cm: emissivity 0.6432, reading with opaque setting 792.1 K
alpha 100 1/cm: emissivity 0.6912, reading with opaque setting 800.0 K
black susceptor temperature: 850 K
susceptor light through wafer, units of B(T): 0.3433
total signal with susceptor, units of B(T): 0.7779
reading with susceptor, opaque setting: 813.3 K
reading with susceptor, setting eps: 870.4 K
NEGLECTED EFFECTS
fringe period: 1.152 nm
single-wavelength emissivity range: 0.3264 to 0.5787
readings over that range, setting eps: 769.4 to 833.1 K
filter width: 50 nm; worst emissivity residual: 0.00088
heat flux sigma T^4: 23.23 kW/m2; conductivity: 40 W/(m K)
front-to-back temperature difference: 0.450 K
reading shift from graded source: 0.203 K
rough alpha rise: 1.5 %/K; emissivity shift from gradient, upper size: 0.00157
true alpha 0.8 times assumed: emissivity 0.3830, reading error -13.8 K
true alpha 1.2 times assumed: emissivity 0.4766, reading error 10.4 K
unpolarized emissivity at 30 deg: 0.4364
at 60 deg: s 0.3280, p 0.5246, mean 0.4263
at 60 deg if R is averaged first (wrong): 0.4384
extinction index kappa: 1.99e-04; change of R: 1.4e-09
wall temperature: 350 K; reflected wall light / wafer emission: 7.5e-05
rough back: T_b 0.0552, G 0.0951, E 0.0250
rough-back emissivity: 0.6638; ray tracing: 0.6638
reading for rough back, setting eps: 850.0 K
success
```
